# Pressure and the rate of silicon solid-phase epitaxy at 550 °C: a numerical check

```python
"""
Result under test: silicon solid-phase epitaxy at fixed temperature T obeys
    v(P)/v(0) = exp(-P*DV/(R*T)),
v = growth rate, P = hydrostatic pressure, DV = apparent activation volume.
For DV = -3.3 cm3/mol, P = 1 GPa and 550 C the ratio is about 1.6.
DV is an input. The statistical model below tests the derivation; it does
not predict DV. Its curvature of ln(v) in P holds for one illustrative choice
of region size and softening, without the solid around the region, and
depends strongly on that choice.
Energies are in eV, volumes of single events in cubic angstrom (A3).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq

# Inputs; the material values are rough typical ones for silicon
temperature = const.convert_temperature(550.0, "Celsius", "Kelvin")
pressure = 1.0                  # GPa
activation_volume = -3.3        # cm3/mol
rate_zero = 8.0                 # nm/min at 550 C and zero pressure
layer = 200.0                   # nm
activation_energy = 2.7         # eV, zero pressure
bulk_modulus = 98.0             # GPa
driving_force = 0.1             # eV per atom
density_deficit = 0.018         # amorphous relative to crystal
region_atoms = 10               # illustrative size of the active region
softening = 0.10                # illustrative softening of transition state

k_ev = const.k / const.e
kT = k_ev * temperature
gpa_a3 = 1e9 * 1e-30 / const.e  # eV in 1 GPa*A3
event_volume = activation_volume * 1e-6 / const.N_A * 1e30
molar_volume = const.physical_constants["molar volume of silicon"][0]
atom_volume = molar_volume / const.N_A * 1e30

# Closed form in units per event
work_ev = pressure * event_volume * gpa_a3
exponent = -work_ev / kT
ratio = np.exp(exponent)
rate_pressed = rate_zero * ratio

# Independent road: integrate the definition of DV in molar SI units
work_molar = pressure * 1e9 * activation_volume * 1e-6
thermal_molar = const.R * temperature
solution = solve_ivp(
    lambda p, v: -activation_volume * 1e-6 / thermal_molar * v,
    (0.0, pressure * 1e9), [rate_zero], rtol=1e-10, atol=1e-12)
assert solution.success
assert abs(solution.y[0, -1] / rate_pressed - 1) < 1e-7
assert abs(ratio - 1.6) < 0.05


def volume_statistics(rest_volume, modulus, p):
    """ln Z, mean and variance of volume at constant pressure p (GPa)."""
    volume = np.linspace(0.65 * rest_volume, 1.35 * rest_volume, 12001)
    energy = (0.5 * modulus * rest_volume
              * np.log(volume / rest_volume) ** 2 + p * volume) * gpa_a3
    lowest = energy.min()
    weight = np.exp(-(energy - lowest) / kT)
    total = weight.sum()
    log_z = np.log(total * (volume[1] - volume[0])) - lowest / kT
    mean = (weight * volume).sum() / total
    variance = (weight * (volume - mean) ** 2).sum() / total
    return log_z, mean, variance


start_volume = region_atoms * atom_volume
saddle_volume = start_volume + event_volume
saddle_modulus = (1 - softening) * bulk_modulus


def start_state(p):
    return volume_statistics(start_volume, bulk_modulus, p)


def saddle_state(p):
    return volume_statistics(saddle_volume, saddle_modulus, p)


def log_rate(p):
    return saddle_state(p)[0] - start_state(p)[0]


# Slope of ln(rate) against the difference of mean volumes
middle, step = 0.5 * pressure, 0.01
slope = (log_rate(middle + step) - log_rate(middle - step)) / (2 * step)
volume_from_slope = -kT * slope / gpa_a3
mean_difference = saddle_state(middle)[1] - start_state(middle)[1]
assert abs(volume_from_slope - mean_difference) < 1e-4

# Finite-pressure change against linear and quadratic terms
start_zero, saddle_zero = start_state(0.0), saddle_state(0.0)
linear = -pressure * gpa_a3 * (saddle_zero[1] - start_zero[1]) / kT
curvature = (0.5 * (pressure * gpa_a3 / kT) ** 2
             * (saddle_zero[2] - start_zero[2]))
full_change = log_rate(pressure) - log_rate(0.0)
# The neglected cubic term is a few 1e-4 in the logarithm
assert abs(full_change - linear - curvature) < 1e-3
assert abs(full_change - linear) > 3e-3   # the quadratic term is resolved

# Elastic shortening against the mean volume of the starting state
shortening = pressure / (3 * bulk_modulus)
length_ratio = (start_state(pressure)[1] / start_zero[1]) ** (1 / 3)
# The neglected second-order strain is below 1e-4
assert abs((1 - length_ratio) - shortening) < 1e-4


def log_growth(p, temp):
    """ln(v) up to a constant."""
    return -(activation_energy + p * event_volume * gpa_a3) / (k_ev * temp)


# Temperature that gives the same speed-up without pressure
equivalent = temperature * activation_energy / (activation_energy + work_ev)
root = brentq(lambda t: log_growth(0.0, t) - log_growth(pressure, temperature),
              temperature - 50, temperature + 100)
assert abs(root - equivalent) < 1e-6


def hopping_speed(gain):
    """Speed of a two-way walk, forward rate 1, from its master equation."""
    sites, duration = 121, 10.0
    backward = np.exp(-gain / kT)
    generator = np.zeros((sites, sites))
    for site in range(sites):
        if site + 1 < sites:
            generator[site + 1, site] += 1.0
            generator[site, site] -= 1.0
        if site > 0:
            generator[site - 1, site] += backward
            generator[site, site] -= backward
    occupation = expm(generator * duration)[:, sites // 2]
    return (occupation @ np.arange(sites) - sites // 2) / duration


# Driving-force factor at zero and full pressure
volume_excess = atom_volume * density_deficit / (1 - density_deficit)
pressed_force = driving_force + pressure * volume_excess * gpa_a3
factor_zero = 1 - np.exp(-driving_force / kT)
factor_pressed = 1 - np.exp(-pressed_force / kT)
assert abs(hopping_speed(driving_force) - factor_zero) < 1e-8
assert abs(hopping_speed(pressed_force) - factor_pressed) < 1e-8

# Sensitivity to input errors
ratio_low = np.exp(exponent * (abs(activation_volume) - 0.05)
                   / abs(activation_volume))
ratio_high = np.exp(exponent * (abs(activation_volume) + 0.05)
                    / abs(activation_volume))
heat_error = np.exp(log_growth(0.0, temperature + 5)
                    - log_growth(0.0, temperature))
pressure_error = np.exp(0.05 * exponent)

print("INPUTS (material values are rough)")
print(f"temperature: {temperature:.2f} K")
print(f"pressure: {pressure:.1f} GPa")
print(f"activation volume: {activation_volume:.1f} cm3/mol")
print(f"zero-pressure growth rate: {rate_zero:.1f} nm/min")
print(f"amorphous layer: {layer:.0f} nm")
print(f"activation energy: {activation_energy:.1f} eV")
print(f"bulk modulus: {bulk_modulus:.0f} GPa")
print(f"driving force: {driving_force:.2f} eV per atom")
print(f"density deficit of amorphous Si: {100*density_deficit:.1f} %")
print(f"model region: {region_atoms} atoms")
print(f"model softening of transition state: {100*softening:.0f} %")
print("MAIN RESULT")
print(f"activation volume per event: {event_volume:.3f} A3")
print(f"volume per atom in crystal: {atom_volume:.3f} A3")
print(f"activation / atomic volume: {event_volume/atom_volume:.3f}")
print(f"work term P*DV: {work_molar:.0f} J/mol")
print(f"RT: {thermal_molar:.1f} J/mol")
print(f"work term per event: {work_ev:.5f} eV")
print(f"kT: {kT:.5f} eV")
print(f"exponent -P*DV/RT: {exponent:.4f}")
print(f"rate ratio v(P)/v(0): {ratio:.4f}")
print(f"growth rate under pressure: {rate_pressed:.2f} nm/min")
print(f"regrowth time at zero pressure: {layer/rate_zero:.1f} min")
print(f"regrowth time under pressure: {layer/rate_pressed:.1f} min")
print(f"equivalent temperature: {equivalent:.2f} K")
print(f"equivalent heating: {equivalent-temperature:.2f} K")
print("TEST OF THE ACTIVATION-VOLUME IDENTITY AT HALF PRESSURE")
print(f"from slope of ln rate: {volume_from_slope:.4f} A3")
print(f"from mean volumes: {mean_difference:.4f} A3")
print("SIZE OF ERRORS AND NEGLECTED EFFECTS")
print(f"ratio for DV = -3.25 cm3/mol: {ratio_low:.3f}")
print(f"ratio for DV = -3.35 cm3/mol: {ratio_high:.3f}")
print(f"rate factor for 5 K too hot at zero pressure: {heat_error:.3f}")
print(f"ratio factor for 5 % more pressure: {pressure_error:.3f}")
print(f"model ln ratio, full: {full_change:.4f}")
print(f"model ln ratio, linear term: {linear:.4f}")
print(f"model ln ratio, quadratic term: {curvature:.4f}")
print(f"rate factor from quadratic term: {np.exp(curvature):.4f}")
print(f"driving-force factor, zero pressure: {factor_zero:.4f}")
print(f"driving-force factor, under pressure: {factor_pressed:.4f}")
print(f"ratio of driving-force factors: {factor_pressed/factor_zero:.4f}")
print(f"elastic shortening of a free crystal: {100*shortening:.2f} %")
print("finished without a failed check")
```

Running it gives:

```
INPUTS (material values are rough)
temperature: 823.15 K
pressure: 1.0 GPa
activation volume: -3.3 cm3/mol
zero-pressure growth rate: 8.0 nm/min
amorphous layer: 200 nm
activation energy: 2.7 eV
bulk modulus: 98 GPa
driving force: 0.10 eV per atom
density deficit of amorphous Si: 1.8 %
model region: 10 atoms
model softening of transition state: 10 %
MAIN RESULT
activation volume per event: -5.480 A3
volume per atom in crystal: 20.024 A3
activation / atomic volume: -0.274
work term P*DV: -3300 J/mol
RT: 6844.0 J/mol
work term per event: -0.03420 eV
kT: 0.07093 eV
exponent -P*DV/RT: 0.4822
rate ratio v(P)/v(0): 1.6196
growth rate under pressure: 12.96 nm/min
regrowth time at zero pressure: 25.0 min
regrowth time under pressure: 15.4 min
equivalent temperature: 833.71 K
equivalent heating: 10.56 K
TEST OF THE ACTIVATION-VOLUME IDENTITY AT HALF PRESSURE
from slope of ln rate: -5.5418 A3
from mean volumes: -5.5418 A3
SIZE OF ERRORS AND NEGLECTED EFFECTS
ratio for DV = -3.25 cm3/mol: 1.608
ratio for DV = -3.35 cm3/mol: 1.631
rate factor for 5 K too hot at zero pressure: 1.258
ratio factor for 5 % more pressure: 1.024
model ln ratio, full: 0.4876
model ln ratio, linear term: 0.4805
model ln ratio, quadratic term: 0.0073
rate factor from quadratic term: 1.0073
driving-force factor, zero pressure: 0.7558
driving-force factor, under pressure: 0.7636
ratio of driving-force factors: 1.0103
elastic shortening of a free crystal: 0.34 %
finished without a failed check
```
